# Unbiased nonlocal energies from randomly rotated quadrature grids and their added variance: a numerical check

```python
"""Random rotation of quadrature grids for the nonlocal pseudopotential energy.

Result under test. On the unit sphere around an ion let
  F(q) = sum_l (2l+1) v_l P_l(rhat.q) Psi(r q)/Psi(r rhat),  E = <F> (sphere mean).
For a grid (q_i, w_i) with sum w_i = 1 and a Haar-uniform rotation R,
  Q_R = sum_i w_i F(R q_i) has mean E and variance sum_{L>=1} S_L p_L,
  S_L = sum_ij w_i w_j P_L(q_i.q_j),  p_L = <|F_L|^2>, F_L = degree-L part of F.
Averaged over |Psi|^2, a pure s channel adds sum_{L>=1} S_L <v_0^2 Pi_L>,
with Pi_L the projector on angular momentum L about the ion.
Energies are in hartree, lengths in bohr unless a label says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.spatial.transform import Rotation
from scipy.special import eval_legendre
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def sphere_grid(n):
    """Product grid exact to degree 2n-1; weights sum to one."""
    z, wz = np.polynomial.legendre.leggauss(n)
    phi = np.pi * np.arange(2 * n) / n
    zz, pp = np.meshgrid(z, phi, indexing="ij")
    s = np.sqrt(1 - zz**2)
    pts = np.stack([s * np.cos(pp), s * np.sin(pp), zz], axis=-1).reshape(-1, 3)
    return pts, np.repeat(wz / 2 / (2 * n), 2 * n)


def degree_part(values, L, pts, wts):
    """Degree-L part of functions tabulated in the columns of values."""
    kernel = (2 * L + 1) * eval_legendre(L, pts @ pts.T)
    return kernel @ (wts[:, None] * values)


def grid_strength(grid, L):
    q, w = grid
    s = w @ eval_legendre(L, q @ q.T) @ w
    return 0.0 if abs(s) < 1e-13 else s   # remove rounding residue of exact zeros


def equal(points):
    q = np.array(points, float)
    q /= np.linalg.norm(q, axis=1)[:, None]
    return q, np.full(len(q), 1 / len(q))


gold = (1 + np.sqrt(5)) / 2
ico = [np.roll([0, a, b * gold], k) for k in range(3) for a in (1, -1) for b in (1, -1)]
tet = [[0, 0, 1], [np.sqrt(8) / 3, 0, -1 / 3],
       [-np.sqrt(2) / 3, np.sqrt(2 / 3), -1 / 3],
       [-np.sqrt(2) / 3, -np.sqrt(2 / 3), -1 / 3]]
irregular = (equal([[0, 0, 1], [1, 0.5, 0.2], [-0.3, 1, -0.8]])[0],
             np.array([0.5, 0.8, -0.3]))
grids = {"one point": equal([[0, 0, 1]]), "irregular": irregular,
         "tetrahedron": equal(tet),
         "octahedron": equal(np.vstack([np.eye(3), -np.eye(3)])),
         "icosahedron": equal(ico)}
LMAX = 14
strength = {g: np.array([grid_strength(grids[g], L) for L in range(LMAX + 1)])
            for g in grids}
for name, exact_degree in (("tetrahedron", 2), ("octahedron", 3), ("icosahedron", 5)):
    assert np.all(strength[name][1:exact_degree + 1] == 0)
    assert strength[name][exact_degree + 1] > 1e-3
print("Grid strengths S_L (dimensionless), L = 1..6")
for name in grids:
    print(f"  {name:12s}", " ".join(f"{s:.4f}" for s in strength[name][1:7]))

# ---------------- one-electron model at one fixed configuration ----------------
v_model = np.array([2.0, -1.0, 0.5])
k_model = np.array([0.3, -0.5, 0.9])
rhat = np.array([0.6, 0.0, 0.8])
sph, sw = sphere_grid(16)


def psi(q):
    return np.exp(q @ k_model)


def channel_kernel(x):
    return sum((2 * l + 1) * v_model[l] * eval_legendre(l, x) for l in range(3))


def F_model(q):
    return channel_kernel(q @ rhat) * psi(q) / psi(rhat)


def real_harmonics(q):
    """Explicit real harmonics for l=0,1,2, orthonormal under the sphere mean."""
    x, y, z = np.moveaxis(q, -1, 0)
    a = np.sqrt(15)
    return [[np.ones_like(x)], [np.sqrt(3) * x, np.sqrt(3) * y, np.sqrt(3) * z],
            [a * x * y, a * y * z, a * x * z, a / 2 * (x * x - y * y),
             np.sqrt(5) / 2 * (3 * z * z - 1)]]


on_grid, at_r = real_harmonics(sph), real_harmonics(rhat)
E_projector = sum(v_model[l] * yr * (sw @ (yg * psi(sph)))
                  for l in range(3) for yg, yr in zip(on_grid[l], at_r[l])) / psi(rhat)
E_model = sw @ F_model(sph)
assert abs(E_projector - E_model) < 1e-11

nb = 14
cb, wb = np.polynomial.legendre.leggauss(nb)
ang = np.pi * np.arange(2 * nb) / nb


def rotations(beta):
    A, B, G = np.meshgrid(ang, beta, ang, indexing="ij")
    return Rotation.from_euler("ZYZ", np.stack([A, B, G], -1).reshape(-1, 3)).as_matrix()


haar = rotations(np.arccos(cb))
haar_w = np.broadcast_to((wb / 2)[None, :, None], (2 * nb, nb, 2 * nb)).ravel() / (2 * nb)**2


def rotated_estimates(grid, rot):
    q, w = grid
    return F_model(np.einsum("nab,ib->nia", rot, q)) @ w


power = np.array([sw @ degree_part(F_model(sph)[:, None], L, sph, sw)[:, 0]**2
                  for L in range(LMAX + 1)])
print("Model: v_0, v_1, v_2 (hartree):", *v_model)
print("Model: k vector (dimensionless):", *k_model, " rhat:", *rhat)
print(f"Model: exact nonlocal energy {E_model:.8f} hartree")
print("Model: p_L (hartree^2), L=1..6:", " ".join(f"{p:.3e}" for p in power[1:7]))
for name, grid in grids.items():
    Q = rotated_estimates(grid, haar)
    mean = haar_w @ Q
    var = haar_w @ (Q - mean)**2
    predicted = strength[name][1:] @ power[1:]
    assert abs(mean - E_model) < 1e-10
    assert np.isclose(var, predicted, rtol=1e-6, atol=1e-14)
    unrotated = F_model(grid[0]) @ grid[1]
    print(f"  {name:12s} unrotated {unrotated:.6f}, rotated mean {mean:.6f} hartree;"
          f" var {var:.4e}, formula {predicted:.4e} hartree^2")

# Uniform Euler angles are not Haar-uniform: the pole is visited too often.
beta_flat = (np.arange(60) + 0.5) * np.pi / 60
euler_bias = rotated_estimates(grids["one point"], rotations(beta_flat)).mean() - E_model
assert abs(euler_bias) > 1e-3
print(f"Model: one-point bias with uniform Euler angles {euler_bias:.6f} hartree")
tau = 0.1
Q = rotated_estimates(irregular, haar)
jensen = -np.log(haar_w @ np.exp(-tau * Q)) / tau - E_model
assert jensen < -1e-6
print(f"Model: shift of -ln<exp(-tau Q)>/tau, irregular grid, tau={tau} 1/hartree:"
      f" {jensen:.6f} hartree")

# Average over the electron direction with weight |psi|^2, s, p and d channels.
amp = psi(sph)
density = sw * amp**2 / (sw @ amp**2)
F_all = channel_kernel(sph @ sph.T) * amp[:, None] / amp[None, :]
mean_power = np.array([density @ (sw @ degree_part(F_all, L, sph, sw)**2)
                       for L in range(LMAX + 1)])
share = np.array([sw @ degree_part(amp[:, None], L, sph, sw)[:, 0]**2
                  for L in range(LMAX + 3)]) / (sw @ amp**2)
for L in range(1, LMAX + 1):
    coupled = sum((2 * L + 1) * (2 * l + 1) * v_model[l]**2
                  * float(wigner_3j(l, L, lam, 0, 0, 0))**2 * share[lam]
                  for l in range(3) for lam in range(abs(l - L), l + L + 1, 2))
    assert np.isclose(mean_power[L], coupled, rtol=1e-7, atol=1e-12)
print(f"Model: |psi|^2-averaged added variance, octahedron "
      f"{strength['octahedron'][1:] @ mean_power[1:]:.4e} hartree^2")

# ---------------- HF molecule, Hartree-Fock determinant with ccECP ----------------
bond = 0.92
setup = dict(atom=f"F 0 0 0; H 0 0 {bond}", verbose=0,
             basis={"F": "ccecp-ccpvdz", "H": "cc-pvdz"})
mol = gto.M(ecp={"F": "ccecp"}, **setup)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged and mol.nelectron == 8
occ = mf.mo_coeff[:, :4]
ncore, channels = mol._ecp["F"]
assert sorted(ch[0] for ch in channels) == [-1, 0]   # local part and s channel only
s_terms = [(n - 2, t[0], t[1]) for l, powers in channels if l == 0
           for n, terms in enumerate(powers) for t in terms]


def v0(r):
    return sum(c * r**n * np.exp(-a * r * r) for n, a, c in s_terms)


only_s = [ncore, [[l, [[[t[0], t[1] if l == 0 else 0.0] for t in terms]
                       for terms in powers]] for l, powers in channels]]
V_s = gto.M(ecp={"F": only_s}, **setup).intor("ECPscalar")
E_trace = np.einsum("ij,ji->", mf.make_rdm1(), V_s)


def orbitals(x):
    return (mol.eval_gto("GTOval_sph", x.reshape(-1, 3)) @ occ).reshape(x.shape[:-1] + (4,))


xr, wr = np.polynomial.legendre.leggauss(80)
rad, wr = 1 + xr, wr
shell = 2 * 4 * np.pi * wr * rad**2          # factor 2 for the two spins
phi = orbitals(sph[:, None, :] * rad[None, :, None])
phi_mean = np.einsum("a,ark->rk", sw, phi)
E_sphere = shell @ (v0(rad) * np.sum(phi_mean**2, axis=1))
assert abs(E_sphere - E_trace) < 1e-6
noise = np.zeros(LMAX + 1)
for L in range(1, LMAX + 1):
    part = degree_part(phi.reshape(len(sph), -1), L, sph, sw)
    square = (sw @ part**2).reshape(len(rad), 4).sum(axis=1)
    noise[L] = shell @ (v0(rad)**2 * square)
print(f"HF: bond length {bond} angstrom, RHF energy {mf.e_tot:.6f} hartree")
print(f"HF: v_0 at r = 0.2 and 1.0 bohr: {v0(0.2):.4f}, {v0(1.0):.3e} hartree")
print(f"HF: nonlocal energy, analytic {E_trace:.7f}, sphere quadrature {E_sphere:.7f}"
      f" hartree = {E_trace * HARTREE_EV:.4f} eV")
print("HF: <v_0^2 Pi_L> (hartree^2), L=1..6:", " ".join(f"{x:.3e}" for x in noise[1:7]))
added, bias = {}, {}
for name, (q, w) in grids.items():
    added[name] = strength[name][1:] @ noise[1:]
    fixed = np.einsum("i,irk->rk", w, orbitals(q[:, None, :] * rad[None, :, None]))
    bias[name] = shell @ (v0(rad) * np.sum(phi_mean * (fixed - phi_mean), axis=1))
    print(f"  {name:12s} added variance {added[name]:.3e} hartree^2, rms"
          f" {np.sqrt(added[name]):.3e} hartree; fixed-grid bias {bias[name]:.3e} hartree")
assert abs(bias["one point"]) > 1e-4

# Metropolis sampling. The two spin determinants are independent, so all are
# sampled together and then joined in pairs to form eight-electron configurations.
rng = np.random.default_rng(20)
ndet, half = 4000, 2000
pos = rng.normal(0, 0.7, (ndet, 4, 3))
D = orbitals(pos)
det = np.linalg.det(D)
small, small_w = sphere_grid(4)
labels = ["one point", "tetrahedron", "fixed point", "noise one", "noise tet"]
total = np.zeros((5, half))
snapshots, equilibration, spacing = 10, 100, 8
accepted = 0
sweeps = equilibration + snapshots * spacing
for sweep in range(1, sweeps + 1):
    for e in range(4):
        trial = pos[:, e] + rng.normal(0, 0.5, (ndet, 3))
        D_new = D.copy()
        D_new[:, e] = orbitals(trial)
        det_new = np.linalg.det(D_new)
        ok = rng.random(ndet) * det**2 < det_new**2
        pos[ok, e], D[ok], det[ok] = trial[ok], D_new[ok], det_new[ok]
        accepted += ok.sum()
    if sweep <= equilibration or (sweep - equilibration) % spacing:
        continue
    r_all = np.linalg.norm(pos, axis=2)
    # Electrons with v_0 below 1e-4 hartree change the sums far less than the noise.
    walker, elec = np.where(np.abs(v0(r_all)) > 1e-4)
    r = r_all[walker, elec]
    v = v0(r)
    coeff = np.linalg.inv(D)[walker, :, elec]
    R = Rotation.from_quat(rng.normal(size=(len(r), 4))).as_matrix()

    def ratios(directions):
        return np.einsum("sik,sk->si", orbitals(directions * r[:, None, None]), coeff)

    one = ratios(np.einsum("sab,ib->sia", R, grids["one point"][0]))[:, 0]
    four = ratios(np.einsum("sab,ib->sia", R, grids["tetrahedron"][0])).mean(axis=1)
    still = ratios(np.broadcast_to(grids["one point"][0], (len(r), 1, 3)))[:, 0]
    full = ratios(np.broadcast_to(small, (len(r),) + small.shape))
    mean, mean_sq = full @ small_w, full**2 @ small_w
    for j, x in enumerate([v * one, v * four, v * still,
                           v**2 * (one - mean)**2 / mean_sq,
                           v**2 * (four - mean)**2 / mean_sq]):
        s = np.bincount(walker, weights=x, minlength=ndet)
        total[j] += (s[:half] + s[half:]) / snapshots
targets = [E_trace, E_trace, E_trace + bias["one point"],
           added["one point"], added["tetrahedron"]]
print(f"VMC: {half} walkers, {snapshots} snapshots, acceptance"
      f" {accepted / (sweeps * 4 * ndet):.3f}")
for j, (label, target) in enumerate(zip(labels, targets)):
    value, error = total[j].mean(), total[j].std(ddof=1) / np.sqrt(half)
    unit = "hartree" if j < 3 else "hartree^2"
    print(f"  {label:12s} {value:.5e} +- {error:.1e}, predicted {target:.5e} {unit}")
    assert abs(value - target) < 4.5 * error      # statistical tolerance
print("checks complete")
```

Printed output:

```
Grid strengths S_L (dimensionless), L = 1..6
  one point    1.0000 1.0000 1.0000 1.0000 1.0000 1.0000
  irregular    1.2905 0.8402 0.6939 1.1357 1.1311 0.9802
  tetrahedron  0.0000 0.0000 0.5556 0.2593 0.0000 0.3951
  octahedron   0.0000 0.0000 0.0000 0.5833 0.0000 0.1250
  icosahedron  0.0000 0.0000 0.0000 0.0000 0.0000 0.4400
Model: v_0, v_1, v_2 (hartree): 2.0 -1.0 0.5
Model: k vector (dimensionless): 0.3 -0.5 0.9  rhat: 0.6 0.0 0.8
Model: exact nonlocal energy 0.61548916 hartree
Model: p_L (hartree^2), L=1..6: 6.510e-02 9.076e-02 3.527e-02 2.803e-03 9.424e-05 1.747e-06
  one point    unrotated 0.750000, rotated mean 0.615489 hartree; var 1.9403e-01, formula 1.9403e-01 hartree^2
  irregular    unrotated 0.359213, rotated mean 0.615489 hartree; var 1.8804e-01, formula 1.8804e-01 hartree^2
  tetrahedron  unrotated 0.706929, rotated mean 0.615489 hartree; var 2.0321e-02, formula 2.0321e-02 hartree^2
  octahedron   unrotated 0.615733, rotated mean 0.615489 hartree; var 1.6353e-03, formula 1.6353e-03 hartree^2
  icosahedron  unrotated 0.614822, rotated mean 0.615489 hartree; var 7.6868e-07, formula 7.6868e-07 hartree^2
Model: one-point bias with uniform Euler angles 0.054351 hartree
Model: shift of -ln<exp(-tau Q)>/tau, irregular grid, tau=0.1 1/hartree: -0.009377 hartree
Model: |psi|^2-averaged added variance, octahedron 7.1893e-03 hartree^2
HF: bond length 0.92 angstrom, RHF energy -24.588809 hartree
HF: v_0 at r = 0.2 and 1.0 bohr: 43.6836, 3.005e-05 hartree
HF: nonlocal energy, analytic 2.0619170, sphere quadrature 2.0619170 hartree = 56.1076 eV
HF: <v_0^2 Pi_L> (hartree^2), L=1..6: 2.332e+02 6.255e-03 1.214e-05 2.967e-07 1.323e-08 7.440e-10
  one point    added variance 2.332e+02 hartree^2, rms 1.527e+01 hartree; fixed-grid bias -4.349e-01 hartree
  irregular    added variance 3.010e+02 hartree^2, rms 1.735e+01 hartree; fixed-grid bias -3.656e-01 hartree
  tetrahedron  added variance 6.823e-06 hartree^2, rms 2.612e-03 hartree; fixed-grid bias 6.819e-04 hartree
  octahedron   added variance 1.731e-07 hartree^2, rms 4.161e-04 hartree; fixed-grid bias 1.125e-04 hartree
  icosahedron  added variance 3.274e-10 hartree^2, rms 1.809e-05 hartree; fixed-grid bias -1.736e-06 hartree
VMC: 2000 walkers, 10 snapshots, acceptance 0.449
  one point    2.21953e+00 +- 1.2e-01, predicted 2.06192e+00 hartree
  tetrahedron  2.01145e+00 +- 4.5e-02, predicted 2.06192e+00 hartree
  fixed point  1.56033e+00 +- 9.9e-02, predicted 1.62705e+00 hartree
  noise one    2.28178e+02 +- 5.5e+00, predicted 2.33246e+02 hartree^2
  noise tet    6.84454e-06 +- 1.2e-07, predicted 6.82268e-06 hartree^2
checks complete
```
